Why sputter yield passes a maximum as ion energy rises

An engineer removes yttrium metal with a beam of 40 keV argon ions and wants a faster process. If a harder blow always ejected more atoms, raising the energy to 1 MeV at the same ion current would help. In the model worked out below it cuts the removal rate to between a quarter and a third, while the beam power rises 25-fold. The extra energy goes into the solid, but little of it is left where atoms can escape.

**The counter-example: argon on yttrium**

The sputter yield Q is the mean number of target atoms ejected per incident ion. The target is amorphous yttrium, struck at normal incidence. The model takes 4.47 g/cm³ for its density and U = 4.4 eV for its surface binding energy; both are chosen inputs, close to typical values. The atomic density is N = 30.28 nm⁻³, so the mean spacing is N^(−1/3) = 0.321 nm.

Ions and struck atoms are followed by a binary-collision simulation. A particle flies one spacing, then meets one atom at an impact parameter b drawn uniformly over an area N^(−2/3). The deflection follows from classical mechanics with the potential given below. Between collisions the electrons slow the particle with a force proportional to its speed (the Lindhard–Scharff form). A struck atom is followed if it receives more than U and is not too deep for its energy to affect the surface. It escapes if its energy of motion along the surface normal exceeds U. With 800 ions at each energy, the results are:

E = 1 keV: Q = 0.84 ± 0.04, mean depth 3.5 nm
E = 5 keV: Q = 1.68 ± 0.09, mean depth 8.9 nm
E = 40 keV: Q = 1.89 ± 0.14, mean depth 44 nm
E = 200 keV: Q = 1.01 ± 0.10, mean depth 191 nm
E = 1000 keV: Q = 0.44 ± 0.06, mean depth 865 nm

The errors are statistical standard errors. The mean depth is that of the ions that stop in the target. The yield at 40 keV exceeds those at 1 keV and 1 MeV by more than four combined standard errors. The values at 5 and 40 keV differ by only 0.21 ± 0.17, so these data do not locate the maximum closely. A few large cascades weigh heavily in these means, and the second digit is not settled. With 6000 to 15000 ions per energy and a tighter depth cut for recoils, the yields become 0.81, 1.53, 1.71 and 0.55 at 1, 5, 40 and 1000 keV (errors 0.01 to 0.04), with 1.83 at 15 keV. The ratio of the 1 MeV yield to the 40 keV yield is then 0.32 instead of 0.23.

For a current density of 100 µA/cm², dividing by the elementary charge gives 6.24 ions per nm² per second. The surface then recedes at

rate = (ion flux) Q/N = 6.24 × 1.89/30.28 = 0.39 nm/s at 40 keV,

and at 0.091 nm/s at 1 MeV. The beam power density is 4 W/cm² in the first case and 100 W/cm² in the second. The energy spent per ejected atom, E/Q, rises from 21 keV to about 2.3 MeV. With the larger-sample yields the rates are 0.35 and 0.11 nm/s, and the costs 23 keV and 1.8 MeV.

The list also shows the limits of a tempting explanation, that the yield falls simply because the ions go deeper. From 1 to 5 keV the mean depth more than doubles, and the yield doubles with it. A greater depth therefore need not mean a lower yield. Nor does the ion give less energy to atoms in total: its nuclear loss, meaning the energy passed to atoms in elastic collisions, grows from 31 keV at 40 keV to 359 keV at 1 MeV. What must be followed is the energy left close to the surface.

**The correct statement**

Let F be the energy deposited by elastic collisions per unit depth at the surface, per ion. For an elemental target in which moving atoms strike mainly atoms at rest (a linear cascade), and with a simple cross section for slow atoms,

Q = 3F/(4π² N C₀ U),  F = α N S_n(E).

Here S_n is the nuclear stopping cross section of the ion, C₀ is a constant of slow collisions between target atoms, and α is a dimensionless factor for energy carried into or out of the surface region. For a screened Coulomb potential S_n rises, reaches a maximum and finally falls nearly as ln(E)/E. If α stays bounded, the yield tends to zero at high energy. It is also zero for E < U, by energy conservation. A yield that is positive in between must therefore have a maximum.

The statement concerns ejection by elastic collisions. Ejection driven by electronic excitation, possible in some insulators, lies outside it.

**Energy transfer in one collision**

An ion of mass M₁, speed v and energy E = M₁v²/2 meets an atom of mass M₂ at rest. In the centre-of-mass frame the atom moves with speed w = M₁v/(M₁ + M₂) before and after the elastic collision, and its velocity turns through the angle θ. The change of velocity has magnitude 2w sin(θ/2). The atom was at rest in the laboratory, so this is its final laboratory speed, and its energy is

T = (M₂/2) 4w² sin²(θ/2) = γE sin²(θ/2),  γ = 4M₁M₂/(M₁ + M₂)².

For argon on yttrium γ = 0.856. Impact parameters between b and b + db cover the area 2πb db, so

S_n(E) = ∫₀^∞ T 2πb db,

and the ion loses N S_n per unit path to elastic collisions.

In Gaussian units the interaction is

V(r) = (Z₁Z₂e²/r) Φ(r/a),  a = 0.8854 a₀/(Z₁^0.23 + Z₂^0.23),

with a₀ the Bohr radius. The universal (Ziegler–Biersack–Littmark) screening function is an input here:

Φ(x) = 0.1818 e^(−3.2x) + 0.5099 e^(−0.9423x) + 0.2802 e^(−0.4029x) + 0.02817 e^(−0.2016x),

scaled by a factor very close to one so that Φ(0) = 1. Write it as Σ cᵢ exp(−kᵢx).

The relative motion has reduced mass μ and energy E_c = μv²/2 = E M₂/(M₁ + M₂). Let χ be the polar angle. Conservation of angular momentum gives r² dχ/dt = vb, and conservation of energy gives (dr/dt)² = v²(1 − V/E_c − b²/r²). Dividing the first rate by the second gives dχ/dr. The path is symmetric about the closest approach r₀, so the angle swept is twice the integral from r₀ outward, and

θ = π − 2b ∫_{r₀}^∞ dr/[r² √(1 − V/E_c − b²/r²)].

Now measure lengths in units of a, with x = r/a and p = b/a, and define ε = aE_c/(Z₁Z₂e²). Then V/E_c = Φ(x)/(εx), so θ depends on ε and p alone, and

S_n = πa²γ (E/ε) s(ε),  s(ε) = ε ∫₀^∞ sin²(θ/2) 2p dp.

The ratio E/ε is a constant, 133.4 keV for argon on yttrium, so S_n has the shape of s.

**Why the stopping rises and then falls**

Take first a pure power law, V = A/rⁿ. With r = by the deflection integral contains V/E_c = A/(E_c bⁿyⁿ), and every other b cancels. Hence θ depends only on q = bE^(1/n). Since b db = E^(−2/n) q dq,

S_n = γ E^(1−2/n) ∫₀^∞ sin²(θ(q)/2) 2πq dq.

At large q the deflection is small and proportional to q^(−n), so the integrand falls as q^(1−2n) and the integral converges for n > 1. The stopping rises with energy for n > 2 and falls for 1 < n < 2. Numerical integration of the deflections gives the exponents 0.3333 for n = 3 and −0.3333 for n = 1.5, as predicted.

Two effects compete here. A faster ion could transfer more energy in a head-on collision, but to transfer a given fraction of its energy it must pass closer, so the effective target area shrinks as E^(−2/n). A steep potential has a nearly fixed size and the first effect wins. For a soft potential the area shrinks faster than the energy grows.

The screened Coulomb potential changes from one type to the other. Its local steepness is

n(x) = −d ln V/d ln r = 1 − xΦ′(x)/Φ(x),

where Φ′ is negative. It tends to 1 close to the nucleus and grows without limit far out, where the slowest exponential gives n ≈ 1 + 0.2016x. Slow ions are turned by the steep outer part, and fast ions must come close to transfer much energy.

Both ends can be settled without using a local power law. At small ε the deflection is appreciable only out to a radius p_c at which Φ(p_c)/p_c is comparable with ε. Because Φ decays exponentially, p_c grows only as ln(1/ε). Since sin² is at most 1, s is of order εp_c² or less, which vanishes as ε → 0. The next section shows that s also vanishes as ε → ∞. A positive, continuous function that vanishes at both ends has a maximum.

Numerically the maximum lies at ε = 0.312, where s = 0.3506. For argon on yttrium this gives

E_peak = 0.312 × 133.4 keV ≈ 42 keV,
S_n = π(0.01098 nm)² × 0.8556 × 133.4 keV × 0.3506 = 15.2 eV nm².

The ion then loses N S_n = 459 eV/nm. A head-on collision at this energy reaches r = 1.18a, where n = 1.79. This is near the dividing value 2, but need not equal it, since the stopping averages over all impact parameters.

**The high-energy fall**

For ε ≫ 1, split the integral for s at a value δ with 1/(2ε) ≪ δ ≪ 1.

Inside δ the screening is negligible and Φ = 1. With y = 1/x the deflection integral becomes

θ = π − 2p ∫₀^{y₀} dy/√(1 − y/ε − p²y²).

Completing the square gives

1 − y/ε − p²y² = K² − (py + 1/(2εp))²,  K² = 1 + 1/(4ε²p²).

At the upper limit the root vanishes, so the integral times p equals π/2 − arcsin[1/(2εpK)]. Therefore θ = 2 arcsin[1/(2εpK)], and

sin²(θ/2) = 1/(4ε²p²K²) = 1/(1 + 4ε²p²).

This is Rutherford scattering. Its part of s is

ε ∫₀^δ 2p dp/(1 + 4ε²p²) = ln(1 + 4ε²δ²)/(4ε) ≈ ln(2εδ)/(2ε).

Outside δ the deflection is small, and the impulse can be calculated along a straight path z. The transverse momentum gained is −(1/v) d/db ∫V dz. Dividing by μv, and using μv² = 2E_c, gives

θ = −(1/(2E_c)) d/db ∫_{−∞}^{∞} V dz.

For one term e^(−kx)/x of the potential the line integral is 2K₀(kp), with derivative −2kK₁(kp), where K₀ and K₁ are modified Bessel functions. Hence

θ = G(p)/ε,  G(p) = Σ cᵢkᵢK₁(kᵢp).

With sin²(θ/2) ≈ θ²/4 this region contributes

ε ∫_δ^∞ (G²/(4ε²)) 2p dp = (1/(2ε)) ∫_δ^∞ G² p dp.

At small p, K₁(kp) → 1/(kp), so G → 1/p and the last integral grows as −ln δ. Define a cutoff x_m by

ln x_m = lim_{δ→0} [∫_δ^∞ G² p dp + ln δ].

When the two parts are added, ln δ cancels:

s(ε) → ln(2εx_m)/(2ε).

The screening function gives x_m = 0.658. At ε = 100 the formula yields 0.02440 and the full integral 0.02419, a difference of about 1%. At 1 MeV, where ε = 7.5, it gives ln(9.86)/15.0 = 0.153 and S_n = 6.6 eV nm², about 6% above the full value of 6.25 eV nm².

The factor 1/ε states the physics: a fast ion passes each atom quickly and delivers a smaller impulse. The logarithm arises because, well inside the range between the closest collisions and the screening cutoff, equal ratios of impact parameter contribute almost equally to the energy loss. At 1 MeV this range spans only a factor of about ten, so the equality is rough there.

**From deposited energy to moving atoms**

The struck atoms strike others and share the energy F among themselves. For slow collisions between equal atoms take the model cross section

dσ = C₀ dT/T,  0 < T < E.

Let L(E) dE be the total path length travelled, per ion and per unit depth, by atoms with energies between E and E + dE. Assume that F varies little over the cascade, that electronic loss can be neglected (the simulation includes it), and that E is far below the energies at which the atoms were first struck. All of F must then pass downward through any chosen energy E₀.

An atom at E′ > E₀ can send energy below E₀ in two ways. The struck atom ends below E₀ if T < E₀, which gives

∫₀^{E₀} T C₀ dT/T = C₀E₀.

The striking atom ends below E₀ if T > E′ − E₀, which gives

∫_{E′−E₀}^{E′} (E′ − T) C₀ dT/T = C₀[E′ ln(E′/(E′ − E₀)) − E₀].

The terms C₀E₀ cancel in the sum, and the energy balance reads

F = N C₀ ∫_{E₀}^∞ L(E′) E′ [−ln(1 − E₀/E′)] dE′.

Try L = B/E². With u = E₀/E′, for which dE′/E′ = −du/u, this becomes

F = N C₀ B ∫₀¹ [−ln(1 − u)/u] du.

The series −ln(1 − u)/u = 1 + u/2 + u²/3 + … integrates to 1 + 1/4 + 1/9 + … = π²/6. The result does not depend on E₀, so the trial form satisfies the balance at every E₀, with

L(E) = 6F/(π² N C₀ E²).

**Escape through the surface**

Assume that the directions of the slow atoms are isotropic and that the surface does not disturb L. A track at angle ϑ to the normal has length dx/cos ϑ in a slab of thickness dx. The number of crossings per unit solid angle is therefore L cos ϑ/(4π). The surface barrier acts on the normal motion alone, so escape requires E cos²ϑ > U. With m = cos ϑ the escaping part is

(1/2) ∫_{√(U/E)}^1 m dm = (1/4)(1 − U/E).

Hence

Q = (1/4) ∫_U^∞ L(E)(1 − U/E) dE
 = [6F/(4π²NC₀)] ∫_U^∞ (1/E² − U/E³) dE
 = [6F/(4π²NC₀)] [1/U − 1/(2U)]
 = 3F/(4π²NC₀U).

As a test of the factor 3/(4π²) = 0.0760, atoms started at 500U were made to share their energy at random according to dσ. Their path lengths, weighted by the escape part, gave 0.0762.

Together with F = αNS_n, this completes the argument: at high energy S_n tends to zero, and with α bounded so do F and Q.

**What the simulation adds**

The simulation records the energy that comes to rest in the first 0.321 nm, which serves as an estimate of F. It gives 62, 92, 92, 50 and 21 eV/nm at 1, 5, 40, 200 and 1000 keV. Energy carried off by escaping particles is not counted, so these values, and the α derived from them, depend somewhat on the layer chosen. The ratio Q/F lies between 0.0136 and 0.0213 nm/eV, a spread of 1.6, while the mean depth changes almost 250-fold. From 5 keV upward Q/F stays between 0.018 and 0.021 nm/eV. The yield follows the energy left at the surface.

The factor α is far from constant: it falls from 0.32 at 1 keV to 0.20 at 40 keV and 0.11 at 1 MeV. Between 40 keV and 1 MeV, S_n falls by a factor 0.41 and α by about 0.55. Their product, 0.23, is by the definition of α the fall of F from 92 to 21 eV/nm. F also carries a statistical error, about 7% at 40 keV and 13% at 1 MeV, so the factor for α is rough. The larger samples give F = 84 ± 2 and 26 ± 1 eV/nm, α = 0.18 and 0.14, and a factor of 0.75 ± 0.03 instead of 0.55. The values point to weaker stopping as the larger cause, and to changed transport of energy as the smaller. The second covers both the energy carried inward by fast recoils and the energy brought back by ions and recoils from below; the simulation does not separate the two. Electronic loss also lowers α: without it the model gives about 0.31 at 40 keV and 0.24 at 1 MeV, so it changes the level of α but hardly the ratio between these two energies.

The decline of α also shifts the maximum. From F = αNS_n,

d ln F/d ln E = d ln α/d ln E + d ln S_n/d ln E.

At the peak of S_n the last term is zero and the first is negative, so F is already falling. Its maximum lies below 42 keV, in agreement with the equal values of F at 5 and 40 keV.

For the same reason, equal stopping does not mean equal yield. S_n is nearly the same at 1 keV and at 1 MeV (6.32 and 6.25 eV nm²), yet the simulated yield at 1 MeV is lower than at 1 keV: about half in the 800-ion list, about two thirds in the larger samples. Scaling the 40 keV yield by S_n would predict 0.78 at 1 MeV, where the simulation gives 0.44; for the larger samples the two numbers are 0.70 and 0.55. The stopping curve explains the rise and fall, but overestimates the yield on the high side.

The absolute prefactor is less secure. The model cross section has ∫T dσ = C₀E. Equating this to the same integral for the potential, with impact parameters limited to the area N^(−2/3) as in the simulation, gives C₀ = 0.061 nm² at E = 2U. The cascade formula then gives Q/F = 0.0093 nm/eV, less than half the simulated 0.0206 at 40 keV. This figure depends on the energy chosen: the same recipe gives C₀ = 0.069 nm² at U and 0.034 nm² at 20U, or Q/F from 0.008 to 0.017 nm/eV. The formula assumes a constant C₀, no electronic loss within the cascade and no disturbance by the surface, while the simulation assumes none of these; removing the electronic loss or the surface from the model leaves Q/F near 0.021 nm/eV at 40 keV, so these two do not account for the gap. The formula supports the proportionality to F better than it predicts absolute yields.

**The model beside a real process**

For argon on yttrium, ions of some hundred eV lie on the rising side of the curve and MeV ions on the falling side. Other ions and targets have their maximum at other energies. At 1 MeV the assumed 100 µA/cm² would bring 100 W/cm² to the target, which calls for active cooling. Among the five energies listed, the lowest costs least: E/Q is 1.2 keV per atom at 1 keV and 21 keV at 40 keV. The cost cannot keep falling towards still lower energies, because the yield itself vanishes there. At fixed ion current, in this model, going from 1 to 5 keV doubles the rate, and going from 5 to 40 keV gains little.

The clean-surface assumption is easily broken, because yttrium oxidises readily. If oxygen raised U by 2 eV, the relation Q ∝ 1/U would reduce the yield by the factor 4.4/6.4 = 0.69. Implanted argon also changes the surface. If all of it stayed until sputtered, left in proportion to its surface fraction c, and did not change Q, a steady state would require cQ = 1, or c = 0.53 at 40 keV. This is an upper estimate, since argon can also escape by other routes. At 1 keV, where Q < 1, the same condition has no solution: under these assumptions more argon arrives than leaves, whatever the value of c, and it keeps building up.

The linear-cascade assumption requires the energy per atom to stay well below U. Spreading the nuclear loss over a sphere whose radius is the mean depth gives 0.15 eV per atom at 1 keV and 0.003 eV at 40 keV. These are only lower guides: a single cascade does not fill the sphere, and at 40 keV it fills only a small part of it, so the local energy per atom is higher. Crystal channelling, roughness and oblique incidence are left out, and each can change the yield. The numerical output below lists the values behind this example.

Table of computed values

```
Inputs: density 4.47 g/cm3, binding U 4.4 eV
Atomic density N: 30.28 nm^-3; spacing 0.321 nm
e^2: 1.4400 eV nm; gamma (Ar on Y): 0.8556
Screening length Ar-Y: 0.01098 nm
Energy at eps = 1, Ar on Y: 133.4 keV
Potential r^-3.0: slope 0.3333, predicted 0.3333
Potential r^-1.5: slope -0.3333, predicted -0.3333
Screening cutoff x_m: 0.6579 (units of a)
s(100): integral 0.02419, formula 0.02440
Peak of s: eps 0.312, s 0.3506
Peak of S_n: E 41.7 keV, S_n 15.16 eV nm2
N S_n at peak: 459 eV/nm
Head-on distance at peak: 1.180 a
Potential steepness n there: 1.79
S_n at 1 keV: 6.32 eV nm2
Same S_n above the peak at: 981 keV
Cascade factor: random 0.07615, 3/(4 pi^2) 0.07599
Simulated ions per energy: 800
E 1 keV: yield 0.84 +- 0.04 atoms/ion, S_n-scaled 0.79
  S_n 6.32 eV nm2, surface F 62 eV/nm, alpha 0.32
  mean depth 3.5 nm, nuclear loss 0.86 keV, yield/F 0.0136 nm/eV
  cost 1.19 keV/atom, rate 0.173 nm/s, beam 0.1 W/cm2
E 5 keV: yield 1.68 +- 0.09 atoms/ion, S_n-scaled 1.37
  S_n 11.02 eV nm2, surface F 92 eV/nm, alpha 0.28
  mean depth 8.9 nm, nuclear loss 4.26 keV, yield/F 0.0183 nm/eV
  cost 2.97 keV/atom, rate 0.347 nm/s, beam 0.5 W/cm2
E 40 keV: yield 1.89 +- 0.14 atoms/ion, S_n-scaled 1.89
  S_n 15.16 eV nm2, surface F 92 eV/nm, alpha 0.20
  mean depth 44.1 nm, nuclear loss 31.07 keV, yield/F 0.0206 nm/eV
  cost 21.16 keV/atom, rate 0.390 nm/s, beam 4.0 W/cm2
E 200 keV: yield 1.01 +- 0.10 atoms/ion, S_n-scaled 1.53
  S_n 12.23 eV nm2, surface F 50 eV/nm, alpha 0.14
  mean depth 191.1 nm, nuclear loss 123.76 keV, yield/F 0.0203 nm/eV
  cost 197.29 keV/atom, rate 0.209 nm/s, beam 20.0 W/cm2
E 1000 keV: yield 0.44 +- 0.06 atoms/ion, S_n-scaled 0.78
  S_n 6.25 eV nm2, surface F 21 eV/nm, alpha 0.11
  mean depth 865.2 nm, nuclear loss 358.82 keV, yield/F 0.0213 nm/eV
  cost 2259.89 keV/atom, rate 0.091 nm/s, beam 100.0 W/cm2
Current density for rates: 100 uA/cm2
Cascade energy per atom: 0.15 eV at 1 keV, 0.003 eV at 40 keV
Surface argon fraction, upper estimate 1/yield at 40 keV: 0.53
Yield factor if oxygen raises U by 2 eV: 0.69
C0 from potential at 2U: 0.0614 nm2
Yield/F from cascade formula with it: 0.0093 nm/eV
```
